# Soft photons per decade in beta decay and 100 GeV scattering: a numerical check

```python
"""
Soft photons from a sudden change of velocity of one elementary charge.

Result under test: the mean photon number per unit of ln(frequency) is
    A = (2 alpha/pi) (theta coth(theta) - 1),
theta = relative rapidity of the two charge states:
    beta decay : cosh(theta) = 1 + T/m   (T = electron kinetic energy)
    scattering : sinh(theta/2) = Q/(2m)  (Q = momentum transfer)
Scattering is by a fixed external field, with no recoil.  A real target
recoils, which lowers Q at a given angle, and a charged one radiates too;
at 100 GeV and large angles the numbers here do not describe real events.
The number per decade is A ln(10).  Photon numbers are Poisson distributed.
If the beta electron, created from a charge at rest, is stopped after a
length L, the number of photons below any fixed frequency is finite.
Natural units (hbar = c = 1) are used inside formulas; energies are in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import sici, factorial

alpha = const.fine_structure
mass = const.m_e * const.c**2 / const.e            # electron mass, eV
hbar_c = const.hbar * const.c / const.e            # eV m
LN10 = np.log(10.0)


def rate_from_rapidity(theta):
    """Derived formula for A."""
    return 2 * alpha / np.pi * (theta / np.tanh(theta) - 1)


def beta_speed(kinetic):
    gamma = 1 + kinetic / mass
    return np.sqrt(1 - 1 / gamma**2)


def beta_rate(kinetic):
    return rate_from_rapidity(np.arccosh(1 + kinetic / mass))


def momentum_transfer(energy, angle):
    return 2 * np.sqrt(energy**2 - mass**2) * np.sin(angle / 2)


def scattering_rate(energy, angle):
    q = momentum_transfer(energy, angle)
    return rate_from_rapidity(2 * np.arcsinh(q / (2 * mass)))


def beta_rate_by_angles(kinetic):
    """Integrate the radiation pattern of a suddenly created charge."""
    v = beta_speed(kinetic)
    value = quad(lambda c: v**2 * (1 - c*c) / (1 - v*c)**2, -1, 1,
                 epsabs=1e-12, epsrel=1e-11, limit=200)[0]
    return alpha / (4 * np.pi**2) * 2 * np.pi * value


def scattering_rate_by_angles(energy, angle, n_polar=400, n_azimuth=400):
    """Integrate |n x (v2/(1-n.v2) - v1/(1-n.v1))|^2 over the sphere.

    Polar axis along v1, with a logarithmic polar grid.  A smooth weight
    removes the peak along v2; the exchange symmetry v1 <-> v2 then makes
    the full integral twice the weighted one.
    """
    gamma = energy / mass
    v = np.sqrt(1 - 1 / gamma**2)
    gap = 1 / (gamma**2 * (1 + v))                 # 1 - v without cancellation
    nodes, weights = np.polynomial.legendre.leggauss(n_polar)
    s_max = np.log1p(2 / gap)
    s = 0.5 * s_max * (nodes + 1)
    u = (gap * np.expm1(s))[:, None]               # 1 - cos(polar angle)
    du = (0.5 * s_max * weights * gap * np.exp(s))[:, None]
    phi = ((np.arange(n_azimuth) + 0.5) * 2 * np.pi / n_azimuth)[None, :]
    sin_polar = np.sqrt(np.maximum(u * (2 - u), 0))
    nx, ny = sin_polar * np.cos(phi), sin_polar * np.sin(phi)
    nz = 1 - u
    wx, wz = v * np.sin(angle), v * np.cos(angle)  # outgoing velocity
    d1 = gap + v * u
    d2 = 1 - nx * wx - nz * wz
    cross_x = ny * wz / d2 - ny * v / d1
    cross_y = (nz * wx - nx * wz) / d2 + nx * v / d1
    cross_z = -ny * wx / d2
    pattern = cross_x**2 + cross_y**2 + cross_z**2
    total = 2 * np.sum(pattern * d2 / (d1 + d2) * du) * 2 * np.pi / n_azimuth
    return alpha / (4 * np.pi**2) * total


# ---- chosen inputs -------------------------------------------------------
T_beta = 1.0e6                                     # eV
E_beam = 100.0e9                                   # eV
angle = np.radians(60.0)
soft_fraction = 0.01
huge_length = 1.0e26                               # m
track_length = 1.0                                 # m

# ---- angular integrals against the closed formula ------------------------
beta_energies = [0.1e6, 1.0e6, 3.0e6]
for kinetic in beta_energies:
    assert np.isclose(beta_rate_by_angles(kinetic), beta_rate(kinetic),
                      rtol=1e-8)
    speed = beta_speed(kinetic)
    log_form = alpha/np.pi * (np.log((1 + speed)/(1 - speed))/speed - 2)
    assert np.isclose(beta_rate_by_angles(kinetic), log_form, rtol=1e-8)
assert np.isclose(scattering_rate_by_angles(5 * mass, 1.1),
                  scattering_rate(5 * mass, 1.1), rtol=1e-6)
scattering_angles = [10.0, 60.0, 120.0]
for degrees in scattering_angles:
    # The narrow unresolved spot along v2 limits the quadrature accuracy.
    assert np.isclose(scattering_rate_by_angles(E_beam, np.radians(degrees)),
                      scattering_rate(E_beam, np.radians(degrees)), rtol=1e-3)

A_beta = beta_rate(T_beta)
A_scat = scattering_rate(E_beam, angle)
A_scat_angles = scattering_rate_by_angles(E_beam, angle)
Q = momentum_transfer(E_beam, angle)
large_log = np.log(Q**2 / mass**2)
A_large_Q = 2 * alpha / np.pi * (large_log - 1)
assert np.isclose(A_large_Q, A_scat_angles, rtol=1e-3)
growth = (scattering_rate_by_angles(10 * E_beam, angle) - A_scat_angles)
assert np.isclose(growth, 2 * alpha / np.pi * np.log(100), rtol=1e-2)

# ---- Poisson law from the time evolution of one driven mode --------------
levels, mode_frequency = 30, 1.5
lower = np.diag(np.sqrt(np.arange(1, levels)), 1)


def drive(t):
    return 0.9 * np.exp(-t * t)


def schrodinger(t, state):
    phase = np.exp(-1j * mode_frequency * t)
    return -1j * drive(t) * (phase * (lower @ state)
                             + np.conj(phase) * (lower.T @ state))


vacuum = np.zeros(levels, complex)
vacuum[0] = 1
final = solve_ivp(schrodinger, (-6, 6), vacuum, method="DOP853",
                  rtol=1e-9, atol=1e-11).y[:, -1]
fourier = quad(lambda t: drive(t) * np.cos(mode_frequency * t), -6, 6)[0]
mode_mean = fourier**2                             # the drive is even in t
n = np.arange(12)
poisson = np.exp(-mode_mean) * mode_mean**n / factorial(n)
assert np.allclose(np.abs(final[:12])**2, poisson, atol=1e-6)

# ---- electron created, then stopped after length L -----------------------
v_beta = beta_speed(T_beta)
c_nodes, c_weights = np.polynomial.legendre.leggauss(1000)
denominator = 1 - v_beta * c_nodes
angular_weight = (alpha / (2 * np.pi) * c_weights * v_beta**2
                  * (1 - c_nodes**2) / denominator**2)


def track_rate(x):
    """dN/d ln(omega) at x = omega L."""
    z = x * denominator / v_beta
    return np.sum(angular_weight * 4 * np.sin(z / 2)**2)


def track_total(x):
    """Number of photons below x = omega L, frequency integral done."""
    z = x * denominator / v_beta
    return np.sum(angular_weight * 2 * (np.euler_gamma + np.log(z)
                                        - sici(z)[1]))


low_x = 1e-3
assert np.isclose(track_rate(low_x), 2 * alpha / (3 * np.pi) * low_x**2,
                  rtol=1e-4)
assert np.isclose(track_rate(300.0), 2 * A_beta, rtol=1e-2)
for upper_x in (1.0, 300.0):
    log_x = np.linspace(np.log(1e-4), np.log(upper_x), 3001)
    rates = np.array([track_rate(x) for x in np.exp(log_x)])
    summed = np.sum((rates[1:] + rates[:-1]) / 2 * np.diff(log_x))
    assert np.isclose(summed, track_total(upper_x), rtol=1e-3)
bound = alpha / (3 * np.pi)
below_track = track_total(1.0)
assert 0 < below_track < bound

# ---- numbers for the worked example --------------------------------------
omega_low = hbar_c / huge_length
print(f"fine-structure constant alpha = {alpha:.7f}")
print(f"2 alpha/pi = {2*alpha/np.pi:.6f}")
print(f"ln 10 = {LN10:.5f}")
print(f"electron mass = {mass/1e6:.6f} MeV")
print(f"hbar c = {hbar_c:.5e} eV m")
print("-- beta decay --")
print(f"kinetic energy T = {T_beta/1e6:.1f} MeV")
print(f"Lorentz factor = {1+T_beta/mass:.4f}; speed v/c = {v_beta:.5f}")
print(f"rapidity theta = {np.arccosh(1+T_beta/mass):.4f}")
for kinetic in beta_energies:
    print(f"T = {kinetic/1e6:.1f} MeV: photons per decade = "
          f"{beta_rate(kinetic)*LN10:.5f}")
print("-- electron scattering by a fixed field, no target recoil --")
print(f"electron energy E = {E_beam/1e9:.0f} GeV")
print(f"chosen angle = {np.degrees(angle):.0f} deg; Q = {Q/1e9:.2f} GeV")
print(f"rapidity theta = {2*np.arcsinh(Q/(2*mass)):.4f}")
print(f"ln(Q^2/m^2) = {large_log:.4f}")
for degrees in scattering_angles:
    value = scattering_rate(E_beam, np.radians(degrees)) * LN10
    q_value = momentum_transfer(E_beam, np.radians(degrees)) / 1e9
    print(f"angle {degrees:.0f} deg, Q = {q_value:.1f} GeV: "
          f"photons per decade = {value:.4f}")
print(f"A by angular quadrature at chosen angle = {A_scat_angles:.5f}")
extra = 2 * alpha / np.pi * np.log(100) * LN10
print(f"added photons per decade when Q grows tenfold = {extra:.4f}")
print("-- how mild the divergence is --")
print(f"huge length (reduced wavelength, not flight length) = {huge_length:.0e} m; photon energy hbar c/length = "
      f"{omega_low:.3e} eV")
for name, A, energy in (("beta decay", A_beta, T_beta),
                        ("scattering", A_scat, E_beam)):
    omega_high = soft_fraction * energy
    decades = np.log10(omega_high / omega_low)
    mean = A * np.log(omega_high / omega_low)
    print(f"{name}: A per unit ln(frequency) = {A:.6f}")
    print(f"{name}: decades for one photon on average = {1/(A*LN10):.1f}")
    print(f"{name}: no-photon factor per decade = {10**(-A):.4f}")
    print(f"{name}: upper photon energy = {omega_high:.1e} eV")
    print(f"{name}: decades down to huge length = {decades:.2f}")
    print(f"{name}: mean photon number in that range = {mean:.3f}")
    print(f"{name}: no-photon probability = {np.exp(-mean):.3e}")
    print(f"{name}: energy radiated below upper limit = "
          f"{A*omega_high:.3e} eV")
print("-- beta electron stopped after a finite flight --")
x_high = soft_fraction * T_beta * track_length / hbar_c
print(f"flight length L = {track_length:.1f} m; hbar c/L = "
      f"{hbar_c/track_length:.3e} eV")
print(f"photons below hbar c/L = {below_track:.3e}")
print(f"upper bound alpha/(3 pi) = {bound:.3e}")
print(f"all photons below {soft_fraction*T_beta/1e3:.0f} keV, "
      f"down to zero frequency = {track_total(x_high):.4f}")
print("finished without a failed check")
```

Printed output:

```
fine-structure constant alpha = 0.0072974
2 alpha/pi = 0.004646
ln 10 = 2.30259
electron mass = 0.510999 MeV
hbar c = 1.97327e-07 eV m
-- beta decay --
kinetic energy T = 1.0 MeV
Lorentz factor = 2.9570; speed v/c = 0.94108
rapidity theta = 1.7474
T = 0.1 MeV: photons per decade = 0.00132
T = 1.0 MeV: photons per decade = 0.00917
T = 3.0 MeV: photons per decade = 0.01758
-- electron scattering by a fixed field, no target recoil --
electron energy E = 100 GeV
chosen angle = 60 deg; Q = 100.00 GeV
rapidity theta = 24.3686
ln(Q^2/m^2) = 24.3686
angle 10 deg, Q = 17.4 GeV: photons per decade = 0.2126
angle 60 deg, Q = 100.0 GeV: photons per decade = 0.2500
angle 120 deg, Q = 173.2 GeV: photons per decade = 0.2617
A by angular quadrature at chosen angle = 0.10856
added photons per decade when Q grows tenfold = 0.0493
-- how mild the divergence is --
huge length (reduced wavelength, not flight length) = 1e+26 m; photon energy hbar c/length = 1.973e-33 eV
beta decay: A per unit ln(frequency) = 0.003980
beta decay: decades for one photon on average = 109.1
beta decay: no-photon factor per decade = 0.9909
beta decay: upper photon energy = 1.0e+04 eV
beta decay: decades down to huge length = 36.70
beta decay: mean photon number in that range = 0.336
beta decay: no-photon probability = 7.143e-01
beta decay: energy radiated below upper limit = 3.980e+01 eV
scattering: A per unit ln(frequency) = 0.108562
scattering: decades for one photon on average = 4.0
scattering: no-photon factor per decade = 0.7788
scattering: upper photon energy = 1.0e+09 eV
scattering: decades down to huge length = 41.70
scattering: mean photon number in that range = 10.425
scattering: no-photon probability = 2.968e-05
scattering: energy radiated below upper limit = 1.086e+08 eV
-- beta electron stopped after a finite flight --
flight length L = 1.0 m; hbar c/L = 1.973e-07 eV
photons below hbar c/L = 7.333e-04
upper bound alpha/(3 pi) = 7.743e-04
all photons below 10 keV, down to zero frequency = 0.1927
finished without a failed check
```
